# Why low-spin Rh3+ gives ZnRh2O4 a filled t2g edge

**Why does octahedral low-spin Rh³⁺ give ZnRh₂O₄ a filled t2g valence edge and a ligand-field gap, and what is lost when the t2g shell is partly filled?**

## Electron count and the two kinds of d orbital

Charge balance in ZnRh₂O₄ is $\mathrm{Zn^{2+}}+2\,\mathrm{Rh^{3+}}+4\,\mathrm{O^{2-}}$. Neutral rhodium has nine valence electrons, so Rh³⁺ is $4d^6$. Each Rh sits in an octahedron of oxide ions.

The orbitals $xy$, $yz$, $zx$ (t2g) point between the ligands and overlap with O 2p sideways, as $\pi$ bonds. The orbitals $x^2-y^2$ and $3z^2-r^2$ (eg) point at the ligands and form stronger $\sigma$ bonds. The O 2p levels lie lower, so the bonding combinations are mostly oxygen and are filled. The mainly-Rh levels are the antibonding partners, and the stronger $\sigma$ bond pushes eg above t2g. Three t2g orbitals hold six electrons, which is the number that Rh³⁺ supplies.

Let $\delta=\epsilon_d-\epsilon_p>0$, let $s$ and $p$ be the pd-sigma and pd-pi hoppings, and measure one-electron energies from the midpoint of $\epsilon_d$ and $\epsilon_p$. The orbital $3z^2-r^2$ couples with strength $s$ to two ligands on the $z$ axis and with $-s/2$ to four in the plane. The sum of squares is $2s^2+4(s^2/4)=3s^2$. The orbital $xy$ couples with strength $p$ to four ligands, giving $4p^2$. Symmetry gives the same sums for the partner orbitals.

With squared coupling $q$, the two-level equation is

$$(E-\delta/2)(E+\delta/2)=q\quad\Rightarrow\quad E=\pm\sqrt{\delta^2/4+q}.$$

The plus sign is the antibonding level, so the ligand-field splitting of one octahedron is

$$\Delta=\sqrt{\delta^2/4+3s^2}-\sqrt{\delta^2/4+4p^2}.$$

Take round parameters of a size plausible for a 4d oxide: $\delta=2$ eV, $s=-3$ eV, $p=1.1$ eV. Then

$$\Delta=\sqrt{1+27}-\sqrt{1+4.84}=5.29-2.42=2.87\ \text{eV}.$$

## Why the six electrons pair

Spreading electrons over eg gains exchange energy but costs $\Delta$ per promotion. The Coulomb integrals $J$ and exchange integrals $K$ of d orbitals, in Racah's parameters $A,B,C$, are:

- same orbital: $J=A+4B+3C$;
- two t2g orbitals, and also $x^2-y^2$ with $yz$ or $zx$: $J=A-2B+C$, $K=3B+C$;
- $xy$ with $x^2-y^2$: $J=A+4B+C$, $K=C$;
- $xy$ with $3z^2-r^2$, and also the two eg orbitals: $J=A-4B+C$, $K=4B+C$;
- $3z^2-r^2$ with $yz$ or $zx$: $J=A+2B+C$, $K=B+C$.

In filled t2g, one electron meets one partner in its own orbital and four electrons in the other two, two of them with parallel spin. Its interaction energy is

$$v_t=(A+4B+3C)+4(A-2B+C)-2(3B+C)=5A-10B+5C.$$

Six electrons, with each pair counted once, give $E(t_{2g}^6)=6v_t/2=15A-30B+15C$.

The high-spin state $t_{2g}^4e_g^2$ has five parallel spins, one per orbital, and a sixth opposite spin, say in $xy$. The ten parallel pairs contribute $J-K$ each. The t2g pairs give $3A-15B$, the pairs of either eg orbital with t2g give $3A-6B$, and the eg pair gives $A-8B$, in total $10A-35B$. The sixth electron adds

$$(A+4B+3C)+2(A-2B+C)+(A-4B+C)+(A+4B+C)=5A+7C.$$

Including two promotions,

$$E_{\rm high}-E_{\rm low}=2\Delta-5B-8C.$$

Low spin therefore wins over this state when $\Delta>\tfrac52B+4C$, within single configurations. For $B=0.05$ eV and $C=0.20$ eV the threshold is $0.925$ eV, far below $2.87$ eV.

Diagonalizing the full d-shell Hamiltonian, with all configurations mixed, gives one nondegenerate ground state with spin 0. At $\Delta=0.50$ eV, with the interactions held fixed, the same six electrons instead have a 15-fold ground level with spin 2. The words "low-spin" are thus a necessary part of the explanation: $d^6$ by itself does not close the shell.

## What the gap costs in one ion

Three energies must be kept apart: the orbital splitting, the energy to move an electron within one ion, and the energy to create a separated electron and hole. For the last two I use the cluster value of $\Delta$ as the ligand-field parameter. This sets a scale and is not a self-consistent calculation.

An electron added to eg above a full t2g shell interacts with six electrons. For $3z^2-r^2$, the Coulomb terms are $2[(A-4B+C)+2(A+2B+C)]=6A+6C$, and the exchange terms are $(4B+C)+2(B+C)=6B+3C$. Hence $v_e=6A-6B+3C$. The charge gap, $E(N+1)+E(N-1)-2E(N)$, is

$$G_6=\Delta+v_e-v_t=\Delta+A+4B-2C.$$

If the electron and hole stay on the same ion, their Coulomb integral $J$ is subtracted, and a singlet pair lies $2K$ above the triplet. For $xy\to x^2-y^2$ this gives

$$E_{\rm triplet}=G_6-(A+4B+C)=\Delta-3C,\qquad E_{\rm singlet}=\Delta-C.$$

For $xy\to3z^2-r^2$ the same subtraction gives $\Delta+8B-3C$ and $\Delta+16B-C$. The lowest triplet and singlet lie at 2.27 and 2.67 eV; configuration mixing moves them to 2.30 and 2.72 eV. The onset of these local transitions is therefore not $\Delta$ itself.

Now take an ion with one electron fewer, $t_{2g}^5$, as the starting point. An added electron can fill the t2g hole and need not enter eg. Removing another electron leaves two holes, whose lowest interaction is that of a parallel pair, $J-K=A-5B$. With $E_6=E(t_{2g}^6)$,

$$E_5=E_6-v_t,\qquad E_4=E_6-2v_t+A-5B,$$

$$G_5=E_6+E_4-2E_5=A-5B.$$

Within single configurations the splitting $\Delta$ has cancelled; configuration mixing leaves only a weak dependence on it ($G_5=1.54$ eV for the parameters used below). This is the difference between the two fillings: a full shell forces an added electron across the ligand-field splitting, whereas a hole offers it a place below.

With a mean repulsion $F_0=2$ eV, $A=F_0-7C/5=1.72$ eV. Then $G_6=2.87+1.72+0.20-0.40=4.39$ eV and $G_5=1.72-0.25=1.47$ eV. These are single-configuration gaps of isolated ions in a ligand field. The band model below leaves out the repulsion term $A+4B-2C$ altogether, so its gap is the crystal counterpart of $\Delta$, not of $G_6$. Without spin-orbit coupling, the $d^5$ ground level is sixfold degenerate, with spin 1/2: the hole has three orbitals and two spin directions to choose from. A spin-orbit constant of 0.15 eV splits it into a ground doublet and a quartet about 0.27 eV higher.

## Why the gap survives in the crystal

Hopping broadens both sets of levels and mixes t2g with eg. Consider the ideal spinel framework, with regular octahedra and Rh-O hopping alone; Zn states are omitted. Let $V$ be the matrix that takes Rh d amplitudes to O p amplitudes. Eliminating the oxygen amplitudes gives $E^2=\delta^2/4+q$ again, where $q$ is now an eigenvalue of $V^\dagger V$.

Each oxygen has three Rh neighbours, one along each cubic axis. A given p orbital therefore has one $\sigma$ partner and two $\pi$ partners. This fixes the two diagonal blocks:

- Two eg orbitals on different Rh ions never share a p orbital. The eg block is $3s^2$ times the identity.
- If the two $\pi$ partners of a p orbital have amplitudes $a$ and $b$, including Bloch phases and signs, then $p^2|a+b|^2\le2p^2(|a|^2+|b|^2)$. Each t2g orbital meets four p orbitals, so the t2g block cannot exceed $8p^2$.

The primitive cell has four Rh ions, hence 12 t2g and 8 eg orbitals. By the min-max principle, the twelfth eigenvalue from below is at most the maximum found within the t2g space, $8p^2$. The thirteenth is at least the minimum found within the eg space, $3s^2$. Mixing between the blocks cannot undo either inequality. If $3s^2>8p^2$, then

$$E_g\ge\sqrt{\delta^2/4+3s^2}-\sqrt{\delta^2/4+8p^2}.$$

Here the bound is $5.29-\sqrt{1+9.68}=5.29-3.27=2.02$ eV. Diagonalization on an $8\times8\times8$ mesh gives a gap equal to this bound to the printed digits.

The cell contains $8\times6+4\times6=72$ electrons, which fill 36 bands: 24 mainly oxygen bands and 12 t2g bands. The Fermi level then falls in the gap. At the valence edge the weight is 65% Rh t2g and 35% O 2p, so "t2g edge" names the dominant antibonding character and not a pure Rh state.

## One hole per rhodium

With the same hoppings and one electron fewer per Rh, 68 electrons remain. This is an even number, enough for 34 full bands, so counting alone does not forbid a gap. The band structure does.

At the zone centre, the bound $8p^2$ is reached by rings of three t2g orbitals on the three Rh ions around a fourth. The two $\pi$ contributions add on every p orbital of the ring, and these p orbitals all point at the fourth Rh with equal amplitude. An eg orbital couples to the three axes with strengths that sum to zero, such as $(-\tfrac12,-\tfrac12,1)s$, so the ring does not mix with eg. There is one ring for each of the four Rh ions, and bands 33 to 36 are degenerate there. Bands 34 and 35 therefore touch. Over the mesh they also overlap in energy by 0.58 eV: this model is gapless at $d^5$.

That is a one-electron result. The t2g bands span 2.27 eV, more than the ionic repulsion gap of 1.47 eV, which suggests a metal for these parameters but does not prove one. In a real partly filled shell, repulsion, magnetic order, distortion or spin-orbit coupling may open a gap. The empty states just above such a gap include the t2g holes, so it has a different origin from the t2g-eg gap.

## The real oxide

Reported gaps of ZnRh₂O₄ differ between samples and methods; about 2 eV is one commonly quoted value. The nearness of the model value is no confirmation, because the hoppings are round choices and the band model omits on-site repulsion, which at mean-field level would raise its gap by roughly 0.5 to 0.6 eV. Of the four omitted effects tested here, a shift of the oxygens from their ideal positions changes the model gap most when added alone. Moving each O by 0.04 Rh-O distances along each cubic axis, away from Zn, with hopping strengths fixed, lowers the model gap from 2.02 to 0.77 eV. The bonds then tilt by about $0.04/0.96=0.042$ per transverse axis, and t2g acquires a $\sigma$ coupling of size $\sqrt3(0.042)(3)\approx0.22$ eV, a fifth of $p$. The premises of the bound no longer hold. This coupling alone accounts for about 0.55 eV of the 1.25 eV drop; the tilt also alters the $\pi$ couplings and lowers the eg band bottom from 5.29 to 4.81 eV. The gap depends steeply on the shift: 1.43 eV at 0.02 and 0.14 eV at 0.06, and it has closed by 0.07. A shift of 0.04 corresponds to a spinel oxygen parameter $u=0.26$ against the ideal 0.25. The gap also depends on the ratio of the hoppings: with $p=1.38$ eV ($|s/p|\approx2.2$) the ideal gap is 1.26 eV and the shift of 0.04 alone closes it, while adding the Rh-Rh and O-O hoppings given below reopens it to about 1.1 eV.

The other corrections, each added alone to the ideal model, are smaller: direct Rh-Rh hopping gives 1.82 eV, O-O hopping 2.23 eV (2.25 eV on the $8\times8\times8$ mesh, which misses the conduction-band minimum), and spin-orbit coupling 2.02 eV. All four together give 1.69 eV, so their effects do not add. For $s=-3$ eV and $p=1.1$ eV the $d^6$ gap stays open in every one of these cases, while the $d^5$ bands still overlap. The strengths are $-0.3$ and $0.1$ eV for dd-sigma and dd-pi, $0.4$ and $-0.1$ eV for pp-sigma and pp-pi, and 0.15 eV for spin-orbit coupling. With Rh-Rh and O-O hopping together the valence top moves from the zone centre to X and remains about 65% t2g. Zn 4s states are not among these four effects, and the bound does not cover them: an empty Zn s level 6 eV above the midpoint, with a Zn-O hopping of 2.5 eV and a Zn-Zn hopping of $-0.4$ eV, leaves the valence edge unchanged but pushes the conduction edge down and lowers the ideal gap to about 1.1 eV. The model thus supports the t2g character of the valence edge more firmly than the size of the gap.

At 300 K the thermal energy is 0.026 eV, about 1/78 of the ideal-model gap, so excitation across that gap is a negligible source of carriers. A filled edge does not by itself make a p-type conductor either. Acceptors must remove electrons from it, and the holes must be mobile. A small density of holes leaves the t2g-eg gap in place above the Fermi level; one hole per Rh is the different, open-shell case treated above.

## Values computed for the example and the checks

```
Input delta, pd-sigma, pd-pi: 2.00, -3.00, 1.10 eV
Input B, C, F0: 0.050, 0.200, 2.000 eV; A = 1.720 eV
Cluster t2g and eg levels: 2.4166, 5.2915 eV
Cluster splitting Delta: 2.8749 eV
Single-configuration low-spin threshold: 0.9250 eV
High-spin minus low-spin energy: 3.8998 eV
d6 ground degeneracy and spin: 1, 0.0
d5 ground degeneracy and spin: 6, 0.5
d6 at Delta=0.50 eV, degeneracy and spin: 15, 2.0
Single-configuration triplet levels: 2.2749, 2.6749 eV
Single-configuration singlet levels: 2.6749, 3.4749 eV
Full d-shell first triplet, singlet: 2.3022, 2.7242 eV
Atomic charge gap d6, single/full: 4.3949, 4.4074 eV
Atomic charge gap d5, single/full: 1.4700, 1.5356 eV
Spinel k mesh: 8 x 8 x 8
Valence top, conduction bottom: 3.2680, 5.2915 eV
t2g band-group width: 2.2680 eV
Guaranteed lower bound on d6 band gap: 2.0235 eV
Computed d6 band gap: 2.0235 eV
Computed d5 band separation (negative=overlap): -0.5825 eV
Valence-edge weights Rh t2g, Rh eg, O 2p: 0.6530, 0.0000, 0.3470
Correction inputs dd-sigma, dd-pi: -0.30, 0.10 eV
Correction inputs pp-sigma, pp-pi: 0.40, -0.10 eV
O shift per Cartesian axis: 0.040 Rh-O distances
Spin-orbit constant: 0.150 eV
With Rh-Rh hopping: d6 gap 1.8179 eV, d5 separation -0.5439 eV
With O-O hopping: d6 gap 2.2450 eV, d5 separation -0.3602 eV
With trigonal O shift: d6 gap 0.7691 eV, d5 separation -0.2147 eV
With spin-orbit: d6 gap 2.0209 eV, d5 separation -0.5301 eV
With all four: d6 gap 1.6859 eV, d5 separation -0.3540 eV
Thermal energy at 300 K: 0.02585 eV
d6 band gap / thermal energy: 78.3
```
